# Image-force lowering of the barrier at a planar metal contact: verification in Python

```python
# Result under test: image-force lowering of a barrier at a planar metal.
# U(x) = -1/(4 eps x) - F x has its maximum -sqrt(F/eps)
# at x_m = 1/(2 sqrt(eps F)), in Hartree atomic units.
# x: distance from metal; F: field in the medium; eps: relative permittivity.
# Rough estimates and limits follow for effects left out of this model; not
# all of them give the actual size of the effect. Material parameters are
# rough values for a MoS2 monolayer in silica with an edge contact.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import minimize_scalar
from scipy.special import struve, y0

hartree = sc.physical_constants["Hartree energy in eV"][0]
bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
field_au = sc.physical_constants["atomic unit of electric field"][0]
time_fs = sc.physical_constants["atomic unit of time"][0] * 1e15

# Inputs of the exercise
field_MV_cm = 1.0
eps = 4.0
field_SI = field_MV_cm * 1e8
F = field_SI / field_au

# Rough inputs used only for the neglected effects
temperature = 300.0
mass = 0.5
barrier_eV = 0.5
bending_eV = 0.4
sheet_length_nm = 4.0
eps_optical = 2.1
vibration_eV = 0.13
image_plane_nm = 0.1
breakdown_MV_cm = 10.0


def find_top(profile, low=0.5, high=150.0):
    """Position and height of the single maximum of an energy profile."""
    res = minimize_scalar(lambda x: -profile(x), bounds=(low, high),
                          method="bounded", options={"xatol": 1e-8})
    assert res.success
    assert low * 1.01 < res.x < high * 0.99
    return res.x, -res.fun


# Derived formula
lowering = np.sqrt(F / eps)
x_top = 1 / (2 * np.sqrt(eps * F))


# Test 1: force from the charge induced on the metal surface
def surface_charge(s, x):
    h = 1e-3 * x

    def potential(z):
        return (1 / np.hypot(s, z - x) - 1 / np.hypot(s, z + x)) / eps
    normal_field = -(potential(h) - potential(-h)) / (2 * h)
    return eps * normal_field / (4 * np.pi)


def surface_force(x):
    def integrand(u):
        s = u * x
        pull = x / (eps * np.hypot(s, x)**3)
        return 2 * np.pi * s * surface_charge(s, x) * pull * x
    return quad(integrand, 0, 100, points=[1, 10], limit=200)[0]


induced = quad(lambda u: 2 * np.pi * u * x_top**2
               * surface_charge(u * x_top, x_top),
               0, 1000, points=[1, 10, 100], limit=300)[0]
# The cut at 1000 distances leaves out about one part in a thousand.
assert abs(induced + 1) < 2e-3
force_top = surface_force(x_top)
assert abs(force_top * 4 * eps * x_top**2 + 1) < 1e-4
assert abs(force_top / F + 1) < 1e-4

# Test 2: work against this force gives the image energy
work = quad(lambda t: surface_force(x_top / t) * x_top / t**2, 0, 1)[0]
image_energy = -1 / (4 * eps * x_top)
assert abs(work / image_energy - 1) < 1e-4


# Test 3: multipole sum for a grounded sphere, taken to the planar limit
def sphere_energy(ratio):
    radius = ratio * x_top
    distance = radius + x_top
    ell = np.arange(int(25 * ratio))
    terms = np.exp((2 * ell + 1) * np.log(radius / distance)) / distance
    return -0.5 * terms.sum() / eps


planar_limit = 2 * sphere_energy(2000) - sphere_energy(1000)
assert abs(planar_limit / image_energy - 1) < 1e-5

# Test 4: numerical maximum for several fields and permittivities
for f_test in (0.3 * F, F, 4 * F):
    for e_test in (2.0, 4.0, 10.0):
        pos, top = find_top(lambda x: -1 / (4 * e_test * x) - f_test * x)
        assert abs(top / -np.sqrt(f_test / e_test) - 1) < 1e-8
        assert abs(pos * 2 * np.sqrt(e_test * f_test) - 1) < 1e-4

# Test 5: SI form and the value stated in the exercise
lowering_SI = np.sqrt(sc.e * field_SI / (4 * np.pi * sc.epsilon_0 * eps))
assert abs(lowering * hartree / lowering_SI - 1) < 1e-7
assert abs(lowering_SI - 0.19) < 0.005

# A common mistake: energy of two fixed charges in place of half of it
wrong = -find_top(lambda x: -1 / (2 * eps * x) - F * x)[1]
assert abs(wrong / lowering - np.sqrt(2)) < 1e-7


# Neglected effect: polarizable sheet ending on the metal
def sheet_interaction(r, permittivity, length_vacuum):
    rho = length_vacuum / permittivity
    z = r / rho
    return np.pi / (2 * permittivity * rho) * (struve(0, z) - y0(z))


sheet_length = sheet_length_nm / bohr_nm
for r in (5.0, 20.0, 60.0):
    rho = sheet_length / eps
    direct = quad(lambda t: np.exp(-t) / np.hypot(r, rho * t),
                  0, np.inf)[0] / eps
    assert abs(sheet_interaction(r, eps, sheet_length) / direct - 1) < 1e-6


def sheet_lowering(permittivity, length):
    return -find_top(lambda x: -0.5 * sheet_interaction(
        2 * x, permittivity, length) - F * x)[1]


assert abs(sheet_lowering(eps, 0.01) / lowering - 1) < 1e-4
low_sheet = sheet_lowering(eps, sheet_length)
assert low_sheet < lowering

# Neglected effect: lattice follows the electron only in part.
# The optical permittivity gives the limit of no lattice response. A transit
# shorter than a vibration period does not show that this limit is reached.
low_optical = -find_top(lambda x: -1 / (4 * eps_optical * x) - F * x)[1]
low_optical_sheet = sheet_lowering(eps_optical, sheet_length)
kT = sc.k * temperature / sc.e / hartree
speed = np.sqrt(np.pi * kT / (2 * mass))
transit_fs = x_top / speed * time_fs
period_fs = 2 * np.pi / (vibration_eV / hartree) * time_fs
assert low_optical > lowering
assert transit_fs < period_fs

# Image plane displaced alone, with the applied potential still starting at
# x = 0. In a screened metal both planes move together, which shifts the top
# but leaves the lowering nearly unchanged.
shift = image_plane_nm / bohr_nm
low_plane = -find_top(lambda x: -1 / (4 * eps * (x - shift)) - F * x,
                      low=shift + 0.5)[1]
assert abs(low_plane - lowering - F * shift) < 1e-9

# Neglected effect: field falling linearly to zero, as in bulk depletion.
# The field in a depleted monolayer has another profile. For the same bending
# and width it gives a lowering above the uniform-field value, not below it.
# But the barrier, bending and width used here do not fit together for an
# ungated monolayer. With this barrier and bending its depletion region would
# be much wider and the lowering well below the uniform-field value.
bending = bending_eV / hartree
barrier = barrier_eV / hartree
width = 2 * bending / F


def depleted(x):
    return barrier - 1 / (4 * eps * x) - F * x + F * x**2 / (2 * width)


x_dep, top_dep = find_top(depleted, high=0.5 * width)
low_depleted = barrier - top_dep
assert low_depleted < lowering

# Neglected effect: tunnelling, WKB estimate for one mode.
# It ignores reflection at the steep image well and so overstates the gain,
# which can be much smaller or vanish.
grid = np.linspace(0.05, width, 20001)


def action(energy_profile, energy):
    under = np.maximum(energy_profile - energy, 0)
    return trapezoid(np.sqrt(2 * mass * under), grid)


triangle = barrier - F * grid
e_check = barrier - 0.3 / hartree
exact_action = 2 * np.sqrt(2 * mass) * (0.3 / hartree)**1.5 / (3 * F)
# The grid starts slightly away from the metal.
assert abs(action(triangle, e_check) / exact_action - 1) < 2e-3

step = 0.05
curvature = (depleted(x_dep + step) - 2 * top_dep
             + depleted(x_dep - step)) / step**2
assert curvature < 0
omega = np.sqrt(-curvature / mass)
profile = depleted(grid)
energies = np.linspace(barrier - bending, top_dep + 20 * kT, 1500)
exponent = np.array([2 * action(profile, e) if e < top_dep
                     else 2 * np.pi * (top_dep - e) / omega
                     for e in energies])
transmission = 1 / (1 + np.exp(exponent))
occupation = 1 / (1 + np.exp(energies / kT))
current = transmission * occupation
over_top = kT * np.log1p(np.exp(-top_dep / kT))
current_ratio = trapezoid(current, energies) / over_top
extra_lowering = kT * np.log(current_ratio)
peak_below_top = top_dep - energies[np.argmax(current)]
assert current_ratio > 1


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS AND MAIN RESULT")
show("field in medium", field_MV_cm, "MV/cm")
show("relative permittivity", eps)
show("field in atomic units", F, "a.u.")
show("lowering in atomic units", lowering, "hartree")
show("barrier lowering", lowering * hartree, "eV")
show("barrier lowering, SI formula", lowering_SI, "eV")
show("position of top", x_top * bohr_nm, "nm")
show("position of top, converted", x_top * bohr_nm * 10, "angstrom")
show("image part at top", image_energy * hartree, "eV")
show("field part at top", -F * x_top * hartree, "eV")
print("CHECKS")
show("induced charge / electron charge", induced)
show("surface-charge force / field force", force_top / F, digits=7)
show("work integral at top", work * hartree, "eV")
show("sphere sum, planar limit", planar_limit * hartree, "eV")
show("lowering if factor 1/2 is forgotten", wrong * hartree, "eV")
print("ROUGH INPUTS FOR NEGLECTED EFFECTS")
show("temperature", temperature, "K")
show("thermal energy kT", kT * hartree, "eV")
show("effective mass / electron mass", mass)
show("zero-field barrier", barrier_eV, "eV")
show("band bending", bending_eV, "eV")
show("sheet screening length in vacuum", sheet_length_nm, "nm")
show("optical permittivity of silica", eps_optical)
show("silica vibration energy", vibration_eV, "eV")
show("image-plane displacement", image_plane_nm, "nm")
show("silica breakdown field", breakdown_MV_cm, "MV/cm")
print("ESTIMATES AND LIMITS FOR NEGLECTED EFFECTS")
show("lowering with sheet", low_sheet * hartree, "eV", 3)
show("lowering, optical permittivity", low_optical * hartree, "eV", 3)
show("lowering, optical and sheet", low_optical_sheet * hartree, "eV", 3)
show("time to cross x_m at thermal speed", transit_fs, "fs", 3)
show("vibration period", period_fs, "fs", 3)
show("lowering, only image plane moved", low_plane * hartree, "eV", 3)
show("depletion width, bulk profile", width * bohr_nm, "nm", 3)
show("lowering, bulk depletion profile", low_depleted * hartree, "eV", 3)
show("barrier top above Fermi level", top_dep * hartree, "eV", 3)
show("barrier top / kT", top_dep / kT, "", 3)
show("thermal factor exp(lowering/kT)", np.exp(lowering / kT), "", 3)
show("WKB current with tunnelling / over top", current_ratio, "", 2)
show("extra lowering, WKB, no reflection", extra_lowering * hartree, "eV", 2)
show("current peak below top", peak_below_top * hartree, "eV", 2)
show("field / breakdown field", field_MV_cm / breakdown_MV_cm, "", 2)
print("all good")
```

Output:

```
INPUTS AND MAIN RESULT
field in medium: 1 MV/cm
relative permittivity: 4
field in atomic units: 0.0001945 a.u.
lowering in atomic units: 0.006973 hartree
barrier lowering: 0.1897 eV
barrier lowering, SI formula: 0.1897 eV
position of top: 0.9487 nm
position of top, converted: 9.487 angstrom
image part at top: -0.09487 eV
field part at top: -0.09487 eV
CHECKS
induced charge / electron charge: -0.999
surface-charge force / field force: -1
work integral at top: -0.09487 eV
sphere sum, planar limit: -0.09487 eV
lowering if factor 1/2 is forgotten: 0.2683 eV
ROUGH INPUTS FOR NEGLECTED EFFECTS
temperature: 300 K
thermal energy kT: 0.02585 eV
effective mass / electron mass: 0.5
zero-field barrier: 0.5 eV
band bending: 0.4 eV
sheet screening length in vacuum: 4 nm
optical permittivity of silica: 2.1
silica vibration energy: 0.13 eV
image-plane displacement: 0.1 nm
silica breakdown field: 10 MV/cm
ESTIMATES AND LIMITS FOR NEGLECTED EFFECTS
lowering with sheet: 0.175 eV
lowering, optical permittivity: 0.262 eV
lowering, optical and sheet: 0.231 eV
time to cross x_m at thermal speed: 7.94 fs
vibration period: 31.8 fs
lowering, only image plane moved: 0.2 eV
depletion width, bulk profile: 8 nm
lowering, bulk depletion profile: 0.184 eV
barrier top above Fermi level: 0.316 eV
barrier top / kT: 12.2
thermal factor exp(lowering/kT): 1.54e+03
WKB current with tunnelling / over top: 3.6
extra lowering, WKB, no reflection: 0.033 eV
current peak below top: 0.039 eV
field / breakdown field: 0.1
all good
```
